## Worked problem: a heat current in sapphire that normal processes leave alone

### Statement

A heat flux $j$ = 100 W/cm² runs along $x$ through the interior of a sapphire crystal (Al₂O₃, corundum) at $T$ = 30 K. The crystal is described as an isotropic Debye solid in which all three acoustic branches have the same velocity $v$. Its phonons follow the drifting Bose distribution

$$
n_u(\mathbf q)=\frac{1}{\exp\!\left[\dfrac{\hbar\omega-\hbar\,\mathbf q\cdot\mathbf u}{k_BT}\right]-1},\qquad \omega=vq,\qquad |\mathbf u|<v .
$$

The condition $|\mathbf u|<v$ keeps the exponent positive for every mode.

| Quantity | Value | Source |
|---|---|---|
| lattice constant $a$ | 4.7589 Å | compiled, Lallet 2009 |
| lattice constant $c$ | 12.991 Å | compiled, Lallet 2009 |
| atoms in the hexagonal cell | 30 | given |
| Debye temperature $\theta_D$ | 1047 K | compiled, Wikipedia |
| relaxation time $\tau_R$, part (d) | 10 ns | assumed |

The model uses the lattice constants and the Debye temperature unchanged at 30 K, and $\theta_D$ is taken to count three modes per atom.

(a) Show that collisions which conserve crystal momentum leave $n_u$ unchanged, and that umklapp processes in general do not.

(b) Derive the relation between $j$ and $u$ at low temperature, and find $u$.

(c) Find the density of crystal momentum that accompanies the flux.

(d) Now let resistive processes relax the crystal momentum with the assumed time $\tau_R$, independent of frequency. Find the temperature gradient that sustains the same flux.

**Conventions.** $E$ and $C$ are the thermal energy and the heat capacity per unit volume, without zero-point energy. $\mathcal V$ is the crystal volume, and sums over modes include the three branches. The heat flux is the energy flux $\mathcal V^{-1}\sum\hbar\omega\,\mathbf v_g n$, with group velocity $\mathbf v_g=v\hat{\mathbf q}$.

### Solution

#### (a) Balance of the collision integral

Consider a process in which phonons 1 and 2 merge into phonon 3. The golden rule gives the process and its reverse the same squared matrix element, so their net rate is proportional to

$$
n_1n_2(1+n_3)-(1+n_1)(1+n_2)n_3 .
$$

Write $x_i=\hbar(\omega_i-\mathbf q_i\cdot\mathbf u)/k_BT$. The drifting distribution satisfies

$$
\frac{n_i}{1+n_i}=e^{-x_i},
$$

and therefore the ratio of the forward to the reverse rate is

$$
\frac{n_1n_2(1+n_3)}{(1+n_1)(1+n_2)n_3}=e^{\,x_3-x_1-x_2}.
$$

In a normal process $\omega_3=\omega_1+\omega_2$ and $\mathbf q_3=\mathbf q_1+\mathbf q_2$. Then $x_3=x_1+x_2$, the ratio is 1, and the net rate vanishes for each process separately. This holds for any $\mathbf u$ allowed above. The same argument covers normal processes with more phonons, since the sum of the $x_i$ is again equal before and after the collision.

If $T$ and $\mathbf u$ are uniform, the drift term $\mathbf v_g\cdot\nabla n_u$ of the Boltzmann equation is zero as well. The distribution is then stationary without a temperature gradient.

In an umklapp process $\mathbf q_1+\mathbf q_2=\mathbf q_3+\mathbf G$, with $\mathbf G$ a nonzero reciprocal lattice vector. Now $x_3=x_1+x_2+\hbar\mathbf G\cdot\mathbf u/k_BT$, and the ratio becomes

$$
\exp\!\left(\frac{\hbar\,\mathbf G\cdot\mathbf u}{k_BT}\right).
$$

The forward process removes the crystal momentum $\hbar\mathbf G$ from the phonons. It outweighs its reverse when $\mathbf G\cdot\mathbf u>0$, so the imbalance reduces the component of momentum along the drift.

#### (b) Heat flux and drift velocity

**Expansion in the drift.** Let $n_0$ be the Bose distribution at $\mathbf u=0$. To first order in $\mathbf u$,

$$
n_u=n_0-(\mathbf q\cdot\mathbf u)\frac{\partial n_0}{\partial\omega}.
$$

The term $n_0$ carries no flux, because it is even in $\mathbf q$ while $\mathbf v_g$ is odd. With $\mathbf q=(\omega/v)\hat{\mathbf q}$ the second term gives

$$
\mathbf j=\frac1{\mathcal V}\sum\hbar\omega\,v\hat{\mathbf q}\,\frac{\omega}{v}(\hat{\mathbf q}\cdot\mathbf u)\left(-\frac{\partial n_0}{\partial\omega}\right)
=\frac{\mathbf u}{3}\,\frac1{\mathcal V}\sum\hbar\omega\left(-\omega\frac{\partial n_0}{\partial\omega}\right),
$$

where the average of $\hat q_i\hat q_j$ over directions is $\delta_{ij}/3$. Since $n_0$ depends on $\omega/T$, we have $-\omega\,\partial n_0/\partial\omega=T\,\partial n_0/\partial T$. The remaining sum is $T$ times the heat capacity:

$$
\mathbf j=\tfrac13\,C\,T\,\mathbf u .
$$

**Low-temperature energy.** The three branches together have the density of states $3\omega^2/(2\pi^2v^3)$ per unit volume. With $x=\hbar\omega/k_BT$,

$$
E=\frac{3(k_BT)^4}{2\pi^2\hbar^3v^3}\int_0^{\theta_D/T}\frac{x^3\,dx}{e^x-1}.
$$

The upper limit is $\theta_D/T$ = 34.9. Extending it to infinity adds a fraction of about 5 × 10⁻¹² to the integral, which then equals $\pi^4/15$. Hence

$$
E=\frac{\pi^2(k_BT)^4}{10\,\hbar^3v^3},\qquad C=\frac{dE}{dT}=\frac{4E}{T},\qquad \mathbf j=\tfrac43E\,\mathbf u .
$$

**Velocity.** The hexagonal cell has the volume $\tfrac{\sqrt3}{2}a^2c$ = 255 Å³, so the atomic density is $n_a$ = 1.18 × 10²⁹ m⁻³. Counting three modes per atom fixes the Debye wave number and the velocity:

$$
q_D=(6\pi^2n_a)^{1/3},\qquad v=\frac{k_B\theta_D}{\hbar q_D}.
$$

They come to $q_D$ = 1.91 × 10¹⁰ m⁻¹ and $v$ = 7180 m/s.

**Drift.** With this velocity the thermal energy density is $E$ = 6.71 × 10⁴ J/m³, and the heat capacity is $C=4E/T$ = 8940 J/(m³ K). The required drift velocity follows from

$$
u=\frac{3j}{CT}.
$$

Here $j$ = 1.00 × 10⁶ W/m² and $CT$ = 2.68 × 10⁵ J/m³. Since 1 W/m² divided by 1 J/m³ is 1 m/s, the result is

**$u$ = 11.2 m/s**, or $u/v$ = 0.00156.

**Check of the expansion.** The low-temperature flux can also be found without expanding in $u$. Let $\beta=u/v$, and let $\mu$ be the cosine of the angle between $\mathbf q$ and $\mathbf u$. Phonons in the direction $\mu$ have a Bose distribution with the temperature $T/(1-\beta\mu)$. Their energy scales as the fourth power of this temperature, so

$$
j=\frac{vE}{2}\int_{-1}^{1}\frac{\mu\,d\mu}{(1-\beta\mu)^4}
=\frac43\,\frac{E\,u}{(1-\beta^2)^3},
$$

where $E$ is still the energy density at $\mathbf u=0$. At the drift velocity found above, the last factor raises the flux by a fraction of 7.3 × 10⁻⁶. The linear relation therefore suffices here.

#### (c) Crystal-momentum density

Each phonon carries the crystal momentum $\hbar\mathbf q=\hbar\omega\hat{\mathbf q}/v$ and contributes $\hbar\omega v\hat{\mathbf q}/\mathcal V$ to the energy flux. The two vectors have a fixed ratio, so summing over all phonons gives

$$
\mathbf p=\frac1{\mathcal V}\sum\hbar\mathbf q\,n_u=\frac{\mathbf j}{v^2}.
$$

This step needs one common velocity but no expansion in $\mathbf u$. Dividing 1.00 × 10⁶ W/m² by $v^2$ = 5.15 × 10⁷ m²/s² gives

**$p$ = 0.0194 kg/(m² s).**

Normal processes conserve the sum of $\hbar\mathbf q$. Because $\mathbf j=v^2\mathbf p$ in this model, they conserve the heat flux too.

#### (d) Gradient needed when crystal momentum is lost

Let $T$ and $u$ now vary slowly along $x$, while the local distribution keeps its drifting Bose form. Represent the resistive processes by the collision term $-(n_u-n_0)/\tau_R$. Multiply the Boltzmann equation by $\hbar q_x$ and sum over modes. The normal processes drop out of this sum, which leaves

$$
\frac{\partial p}{\partial t}+\frac{\partial\Pi}{\partial x}=-\frac{p}{\tau_R},\qquad
\Pi=\frac1{\mathcal V}\sum\hbar q_x v_{g,x}\,n_u .
$$

Since $\hbar q_xv_{g,x}=\hbar\omega\,\hat q_x^2$, the momentum flux is $\Pi=E/3$ at $u=0$. The term linear in $u$ is odd in $\mathbf q$ and vanishes. Thus $\Pi$ acts as a phonon pressure, and the flux of part (b) can be written as $j=(E+\Pi)u$.

In the steady state, to first order in $u$ and in the gradient,

$$
\frac C3\frac{dT}{dx}=-\frac{j}{v^2\tau_R}
\quad\Longrightarrow\quad
\frac{dT}{dx}=-\frac{3j}{Cv^2\tau_R},\qquad
\kappa=\frac{j}{-dT/dx}=\frac13Cv^2\tau_R .
$$

With $\tau_R$ = 1.00 × 10⁻⁸ s the model conductivity is $\kappa$ = 1530 W/(m K). Dividing the flux of 1.00 × 10⁶ W/m² by this conductivity gives

**$-dT/dx$ = 652 K/m.**

Both numbers rest on the assumed $\tau_R$. At fixed $j$ the gradient is proportional to $1/\tau_R$. It tends to zero as the resistive processes are switched off, in agreement with the stationary, gradient-free current of part (a).

### Result

Under the stated premises, a flux of 100 W/cm² at 30 K corresponds to a phonon drift of 11.2 m/s and a crystal-momentum density of 0.0194 kg/(m² s). Normal processes alone require no temperature gradient to maintain it. The gradient in part (d) balances the momentum lost in resistive processes.